**Bilinear norm of a dispersive quasinormal mode with a PML**

The program tests the norm N = ∫[E·∂(ωε₀ε)/∂ω E − μ₀H·H]dV, where E and H are the mode fields, ε is the permittivity, ω is the frequency, and the integral includes the perfectly matched layer (PML). The system is a Drude sphere of radius 200 Å in vacuum, with its electric dipole mode at 4.725 − 0.211i eV. The program asserts that N gives the residue of the driven dipole field found by a contour integral, and the frequency shift found by solving the mode condition again. It also asserts that the PML integral agrees with a closed tail formula, a surface formula and a dispersive PML, and that it fails below the threshold angle. A separate spectral-element calculation with a finite PML must reproduce the mode frequency and the complex mode volume. The output shows that the norm cut off at a real radius first approaches N and then diverges, with a relative error of about 52 at 80000 Å. It also shows that leaving out the frequency derivative in the metal reduces the modulus of the norm to about 19% of its correct value.

## Numerical check

```python
"""Bilinear norm of a dispersive quasinormal mode, regularized by a PML.

Result under test (time factor exp(-i w t), atomic units, EPS0 = 1/(4 pi)):
    N = integral of [E.d(w EPS0 eps)/dw E - MU0 H.H] over space plus PML,
    residue of the driven field = -w_m E_m(r) (E_m(r0).p) / N.
System: Drude sphere in vacuum, electric dipole mode with m = 0,
    H_phi = u(r) sin(theta)/r, u = xi(k r) outside, k = w/c.
A PML replaces r by R_P + s (r - R_P) with a complex stretch s.
V = N/(2 EPS0 E_r(r0)^2) is the complex mode volume at a point r0 on the axis.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.linalg import eig
from scipy.constants import physical_constants as pc

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
C = 1 / pc["fine-structure constant"][0]
EPS0 = 1 / (4 * np.pi)
MU0 = 4 * np.pi / C**2
ANG = 8 * np.pi / 3                 # angular integral of sin(theta)^2

WP, GAM = 9.0 / HA, 0.1 / HA        # Drude plasma frequency and damping
A, R0, R_P = 200 / BOHR, 250 / BOHR, 400 / BOHR


def eps(w, einf=1.0):
    return einf - WP**2 / (w * (w + 1j * GAM))


def d_weps(w):                      # d(w eps)/dw for einf = 1
    return 1 + WP**2 / (w + 1j * GAM)**2


def psi(x):                         # x j1(x)
    return np.sin(x) / x - np.cos(x)


def dpsi(x):
    return np.cos(x) / x - np.sin(x) / x**2 + np.sin(x)


def xi(x):                          # x h1(x), outgoing
    return -np.exp(1j * x) * (1 + 1j / x)


def dxi(x):
    return -np.exp(1j * x) * (1j - 1 / x - 1j / x**2)


def integrate(f, lo, hi, panels=20):
    t, wt = legendre.leggauss(20)
    edges = np.linspace(lo, hi, panels + 1)
    half = np.diff(edges)[:, None] / 2
    x = (edges[:-1, None] + half) + half * t
    return np.sum(f(x) * half * wt)


def mode_function(w, a, einf=1.0):
    e = eps(w, einf)
    k = w / C
    ki = k * np.sqrt(e + 0j)
    return e * k * dxi(k * a) * psi(ki * a) - ki * dpsi(ki * a) * xi(k * a)


def find_mode(w, a, einf=1.0):
    for _ in range(40):
        h = 1e-5 * w
        fp, fm = mode_function(w + h, a, einf), mode_function(w - h, a, einf)
        step = mode_function(w, a, einf) * 2 * h / (fp - fm)
        w = w - step
        if abs(step) < 1e-14 * abs(w):
            break
    assert abs(step) < 1e-10 * abs(w)
    return w


# follow the mode from a small sphere, where it is the quasistatic plasmon
wm = WP / np.sqrt(3) - 0.5j * GAM
for radius in np.linspace(50, 200, 13) / BOHR:
    wm = find_mode(wm, radius)
assert wm.real > 0 and wm.imag < 0
k = wm / C
width = -2 * wm.imag


def density(r):                     # angle-integrated bilinear density, vacuum
    u, du = xi(k * r), k * dxi(k * r)
    return -ANG * ((2 * u**2 / r**2 + du**2) / (EPS0 * wm**2) + MU0 * u**2)


def pml(s, length, panels=60, start=R_P):
    return integrate(lambda t: s * density(start + s * t), 0, length, panels)


# norm: metal, vacuum shell, PML
e_m = eps(wm)
ki = k * np.sqrt(e_m)
amp = xi(k * A) / psi(ki * A)
grad_in = integrate(lambda r: amp**2 * (2 * psi(ki * r)**2 / r**2
                                        + ki**2 * dpsi(ki * r)**2), 0, A)
u2_in = integrate(lambda r: amp**2 * psi(ki * r)**2, 0, A)
E2_in = -ANG * grad_in / (EPS0 * wm * e_m)**2
N_metal = EPS0 * d_weps(wm) * E2_in - ANG * MU0 * u2_in
N_shell = integrate(density, A, R_P)
S_PML, L_PML = 6 * np.exp(1j * np.pi / 4), 2000 / BOHR
N_pml = pml(S_PML, L_PML)
N = N_metal + N_shell + N_pml
Er0 = 2j * xi(k * R0) / (EPS0 * wm * R0**2)
V = N / (2 * EPS0 * Er0**2)


# residue of the driven field: radial dipole at r0, dipole channel solved exactly
def self_field(w):                  # scattered E_r(r0) per unit dipole
    kk, e = w / C, eps(w)
    q = kk * np.sqrt(e + 0j)
    load = q * dpsi(q * A) / (e * psi(q * A))
    refl = -(kk * dpsi(kk * A) - load * psi(kk * A)) \
        / (kk * dxi(kk * A) - load * xi(kk * A))
    return 6j * refl * xi(kk * R0)**2 / (4 * np.pi * EPS0 * kk * R0**4)


def contour_residue(radius):
    z = radius * np.exp(2j * np.pi * np.arange(64) / 64)
    return np.mean(self_field(wm + z) * z)


res_mie = contour_residue(0.05 / HA)
res_norm = -wm * Er0**2 / N
assert abs(contour_residue(0.1 / HA) / res_mie - 1) < 1e-8
assert abs(res_norm / res_mie - 1) < 1e-8
assert abs(-2 * np.pi * wm / V / res_mie - 1) < 1e-8

# leaving out the frequency derivative gives a wrong norm
N_nodisp = N + EPS0 * (e_m - d_weps(wm)) * E2_in
assert abs(N_nodisp / N - 1) > 0.1

# frequency shift against modes solved again with a changed permittivity
de = 1e-3
shift_direct = (find_mode(wm, A, 1 + de) - find_mode(wm, A, 1 - de)) / (2 * de)
shift_norm = -wm * EPS0 * E2_in / N
assert abs(shift_norm / shift_direct - 1) < 1e-5


# closed tail and surface form against the PML integral
def tail(R):
    x = k * R
    return ANG * MU0 / k * np.exp(2j * x) * (1 / x**3 - 2j / x**2)


def surface_fields(w):              # u and r E_theta / sin(theta) at R_P
    x = w * R_P / C
    return xi(x), -1j * dxi(x) / (EPS0 * C)


h = 1e-5 * wm
(up, ep), (um, em) = surface_fields(wm + h), surface_fields(wm - h)
u_s, e_s = surface_fields(wm)
N_surface = 1j * ANG * (e_s * (up - um) - (ep - em) * u_s) / (2 * h)
assert abs(tail(R_P) / N_pml - 1) < 1e-9
assert abs(N_surface / N_pml - 1) < 1e-7

# norm cut off at a real radius: diverges, and the tail repairs it
radii = np.array([1000, 10000, 40000, 80000])
cut_error = []
for R in radii / BOHR:
    N_cut = N_metal + integrate(density, A, R, 400)
    assert abs(N_cut + tail(R) - N) < 1e-8 * max(abs(N), abs(N_cut))
    cut_error.append(abs(N_cut / N - 1))
assert cut_error[3] > 10 * cut_error[2]

# angle threshold of the PML
phi_c = -np.angle(wm)
far = 2e5 / BOHR
N_above = N_metal + N_shell + pml(np.exp(1.5j * phi_c), far, 800)
N_below = N_metal + N_shell + pml(np.exp(0.5j * phi_c), far, 800)
assert abs(N_above / N - 1) < 1e-6
assert abs(N_below / N - 1) > 1


# path dependence: conjugated energy against bilinear norm, two PML angles
def conjugated(s):
    def f(t):
        r = R_P + s * t
        u, du = xi(k * r), k * dxi(k * r)
        return abs(s) * ((2 * abs(u / r)**2 + abs(du)**2) / (EPS0 * abs(wm)**2)
                         + MU0 * abs(u)**2)
    return ANG * integrate(f, 0, L_PML, 60)


s30, s60 = 6 * np.exp(1j * np.pi / 6), 6 * np.exp(1j * np.pi / 3)
bilinear_ratio = pml(s30, 2 * L_PML, 120) / pml(s60, 2 * L_PML, 120)
conjugated_ratio = conjugated(s30) / conjugated(s60)
assert abs(bilinear_ratio - 1) < 1e-8
assert abs(conjugated_ratio - 1) > 0.05

# dispersive PML, s = 1 + i sigma/w: differentiate its tensors numerically
SIGMA = 5.0 / HA


def w_tensors(w, r):                # w times radial and tangential elements
    s = 1 + 1j * SIGMA / w
    rt = R_P + s * (r - R_P)
    return w * (rt / r)**2 / s, w * s


def dispersive_density(r):
    s = 1 + 1j * SIGMA / wm
    rt = R_P + s * (r - R_P)
    u, du = xi(k * rt), k * dxi(k * rt)
    (rp, tp), (rm, tm) = w_tensors(wm + h, r), w_tensors(wm - h, r)
    d_rad, d_tan = (rp - rm) / (2 * h), (tp - tm) / (2 * h)
    electric = d_rad * s**2 * r**2 * 2 * u**2 / rt**4 + d_tan * du**2
    return -ANG * (electric / (EPS0 * wm**2) + MU0 * d_tan * u**2)


N_disp_pml = integrate(dispersive_density, R_P, R_P + 1e4 / BOHR, 200)
assert abs(N_disp_pml / N_pml - 1) < 1e-6


# separate road: spectral elements, finite PML closed by a perfect conductor
def element_mode(length, s, w, deg=24):
    edges = np.concatenate([[0, A, R0], R_P + length * np.arange(4) / 3])
    t, wt = legendre.leggauss(deg + 10)
    P = legendre.legvander(t, deg)
    f = [(1 - t) / 2, (1 + t) / 2]
    df = [-0.5 + 0 * t, 0.5 + 0 * t]
    for j in range(1, deg):
        f.append((P[:, j + 1] - P[:, j - 1]) / np.sqrt(2 * j + 1))
        df.append(np.sqrt(2 * j + 1) * P[:, j])
    f, df = np.array(f), np.array(df)
    ne = len(edges) - 1
    size = ne + 1 + ne * (deg - 1)
    Kin, Kout, B = (np.zeros((size, size), complex) for _ in range(3))
    for e in range(ne):
        half = (edges[e + 1] - edges[e]) / 2
        r = edges[e] + half * (1 + t)
        st = s if e >= 3 else 1.0
        rt = R_P + st * (r - R_P)
        first = ne + 1 + e * (deg - 1)
        dof = np.r_[e, e + 1, first:first + deg - 1]
        stiff = (df * (wt / (half * st))) @ df.T \
            + (f * (2 * st * half * wt / rt**2)) @ f.T
        target = Kin if e == 0 else Kout
        target[np.ix_(dof, dof)] += stiff
        B[np.ix_(dof, dof)] += (f * (st * half * wt)) @ f.T
    Kin, Kout, B = Kin[1:, 1:], Kout[1:, 1:], B[1:, 1:]
    for _ in range(8):
        e = eps(w)
        slope = (d_weps(w) - e) / w
        K = Kin / e + Kout - (w / C)**2 * B
        dK = -slope / e**2 * Kin - 2 * w / C**2 * B
        mu, vec = eig(K, dK)
        i = np.nanargmin(abs(mu))
        w, x = w - mu[i], vec[:, i]
        if abs(mu[i]) < 1e-12 * abs(w):
            break
    assert abs(mu[i]) < 1e-9 * abs(w)
    norm = -ANG * ((d_weps(w) / eps(w)**2 * (x @ Kin @ x) + x @ Kout @ x)
                   / (EPS0 * w**2) + MU0 * (x @ B @ x))
    field = 2j * x[1] / (EPS0 * w * R0**2)
    return w, norm / (2 * EPS0 * field**2)


guess = wm * (1.02 + 0.01j)
w_fem, V_fem = element_mode(L_PML, S_PML, guess)
assert abs(w_fem / wm - 1) < 1e-8
assert abs(V_fem / V - 1) < 1e-6
L1, L2 = 500 / BOHR, 750 / BOHR
err1 = abs(element_mode(L1, S_PML, guess)[0] - wm)
err2 = abs(element_mode(L2, S_PML, guess)[0] - wm)
decay_found = np.log(err1 / err2)
decay_rule = 2 * (k * S_PML).imag * (L2 - L1)
assert abs(decay_found / decay_rule - 1) < 0.05


def show(label, z, unit="", digits=6):
    z = complex(z)
    print(f"{label}: {z.real:.{digits}f} {z.imag:+.{digits}f}i {unit}".rstrip())


V_A = V * BOHR**3
w_real = wm.real
full_field = self_field(w_real) / BOHR**3
pole_field = res_norm / (w_real - wm) / BOHR**3
print(f"plasma energy, damping: {WP*HA:.3f}, {GAM*HA:.3f} eV")
print(f"radius, dipole distance, PML start: "
      f"{A*BOHR:.0f}, {R0*BOHR:.0f}, {R_P*BOHR:.0f} angstrom")
print(f"hbar c: {C*HA*BOHR:.3f} eV angstrom")
print(f"PML stretch modulus, angle: {abs(S_PML):.1f}, "
      f"{np.degrees(np.angle(S_PML)):.1f} deg")
print(f"PML thickness: {L_PML*BOHR:.0f} angstrom")
show("mode energy w_m", wm * HA, "eV")
show("mode energy w_m", wm, "hartree", 8)
print(f"full width Gamma: {width*HA:.6f} eV")
print(f"quality factor: {wm.real/width:.4f}")
show("permittivity at w_m", e_m)
show("d(w eps)/dw at w_m", d_weps(wm))
show("metal part of N / N", N_metal / N)
show("vacuum shell part of N / N", N_shell / N)
show("PML part of N / N", N_pml / N)
show("closed tail / N", tail(R_P) / N)
show("surface form / N", N_surface / N)
show("dispersive PML part / N", N_disp_pml / N)
print(f"dispersive PML sigma: {SIGMA*HA:.3f} eV")
show("mode volume V", V_A / 1e6, "10^6 angstrom^3")
show("mode volume V", V / 1e6, "10^6 bohr^3")
show("residue from norm", res_norm * HA / BOHR**3 * 1e6, "10^-6 eV/angstrom^3")
show("residue from contour", res_mie * HA / BOHR**3 * 1e6,
     "10^-6 eV/angstrom^3")
show("norm without dispersion / N", N_nodisp / N)
show("shift per unit eps, norm", shift_norm * HA, "eV")
show("shift per unit eps, direct", shift_direct * HA, "eV")
print(f"radius 2c/Gamma where growth sets in: {2*C/width*BOHR:.1f} angstrom")
for R, err in zip(radii, cut_error):
    print(f"|N_cut/N - 1| at {R} angstrom: {err:.4e}")
print(f"PML threshold angle: {np.degrees(phi_c):.4f} deg")
print(f"path length of threshold test: {far*BOHR:.0f} angstrom")
print(f"|N/N_ref - 1| at 1.5 threshold: {abs(N_above/N-1):.1e}")
print(f"|N/N_ref - 1| at 0.5 threshold: {abs(N_below/N-1):.3e}")
show("bilinear PML part, 30 deg / 60 deg", bilinear_ratio)
print(f"conjugated PML part, 30 deg / 60 deg: {conjugated_ratio:.4f}")
show("element mode energy", w_fem * HA, "eV")
show("element mode volume", V_fem * BOHR**3 / 1e6, "10^6 angstrom^3")
print(f"frequency error, PML {L1*BOHR:.0f} angstrom: {err1*HA:.3e} eV")
print(f"frequency error, PML {L2*BOHR:.0f} angstrom: {err2*HA:.3e} eV")
print(f"log error ratio, found and rule: {decay_found:.4f}, {decay_rule:.4f}")
print(f"real drive energy: {w_real*HA:.6f} eV")
show("scattered self-field, dipole", full_field * 1e6, "10^-6 angstrom^-3")
show("self-field, one pole", pole_field * 1e6, "10^-6 angstrom^-3")
print("every check passed")
```

It prints:

```
plasma energy, damping: 9.000, 0.100 eV
radius, dipole distance, PML start: 200, 250, 400 angstrom
hbar c: 1973.270 eV angstrom
PML stretch modulus, angle: 6.0, 45.0 deg
PML thickness: 2000 angstrom
mode energy w_m: 4.724966 -0.210879i eV
mode energy w_m: 0.17363931 -0.00774968i hartree
full width Gamma: 0.421759 eV
quality factor: 11.2030
permittivity at w_m: -2.615174 -0.246443i
d(w eps)/dw at w_m: 4.622181 +0.170095i
metal part of N / N: 0.549507 -0.068182i
vacuum shell part of N / N: 0.383490 +0.003433i
PML part of N / N: 0.067002 +0.064749i
closed tail / N: 0.067002 +0.064749i
surface form / N: 0.067002 +0.064749i
dispersive PML part / N: 0.067002 +0.064749i
dispersive PML sigma: 5.000 eV
mode volume V: 71.785091 -5.214257i 10^6 angstrom^3
mode volume V: 484.429809 -35.187548i 10^6 bohr^3
residue from norm: -0.412729 -0.011522i 10^-6 eV/angstrom^3
residue from contour: -0.412729 -0.011522i 10^-6 eV/angstrom^3
norm without dispersion / N: 0.164510 +0.087813i
shift per unit eps, norm: -0.536420 +0.112547i eV
shift per unit eps, direct: -0.536420 +0.112547i eV
radius 2c/Gamma where growth sets in: 9357.3 angstrom
|N_cut/N - 1| at 1000 angstrom: 1.5499e-02
|N_cut/N - 1| at 10000 angstrom: 1.0473e-03
|N_cut/N - 1| at 40000 angstrom: 3.9893e-02
|N_cut/N - 1| at 80000 angstrom: 5.1507e+01
PML threshold angle: 2.5555 deg
path length of threshold test: 200000 angstrom
|N/N_ref - 1| at 1.5 threshold: 1.1e-16
|N/N_ref - 1| at 0.5 threshold: 6.460e+02
bilinear PML part, 30 deg / 60 deg: 1.000000 +0.000000i
conjugated PML part, 30 deg / 60 deg: 1.2396
element mode energy: 4.724966 -0.210879i eV
element mode volume: 71.785091 -5.214257i 10^6 angstrom^3
frequency error, PML 500 angstrom: 2.609e-05 eV
frequency error, PML 750 angstrom: 1.944e-07 eV
log error ratio, found and rule: 4.8991, 4.8528
real drive energy: 4.724966 eV
scattered self-field, dipole: -0.051860 +1.935312i 10^-6 angstrom^-3
self-field, one pole: -0.054636 +1.957178i 10^-6 angstrom^-3
every check passed
```
